# Why Capture Through a Reversible Intermediate State Saturates at High Field

In a model of hole capture by an oxide trap at 398 K, raising the oxide field from 2 to 3 MV/cm shortens the mean capture time from 1480 ms to 145 ms, a factor of ten. Raising it from 7 to 8 MV/cm shortens the time from 1.368 ms to 1.353 ms, about one per cent, although the rate of the first capture step still grows by a factor of 2.7. Something other than that first step has come to set the time.

The model has three states. The defect starts in state 1, neutral and stable. It can take a hole from the channel and enter state 2, which is charged but metastable. From there it either gives the hole back or rearranges its structure and reaches state 3, charged and stable:

$$1\;\underset{k_{21}}{\overset{k_{12}}{\rightleftharpoons}}\;2\;\xrightarrow{k_{23}}\;3 .$$

Here $k_{ij}$ is the probability per unit time of a jump from $i$ to $j$, given that the defect is in $i$. All three rates are positive and constant while the stress is held, and there is no direct path from 1 to 3. The capture time is the time of first arrival in state 3. A later return from 3 to 2 cannot change a first arrival, so state 3 may be treated as absorbing. The mean is

$$\tau=\frac{k_{12}+k_{21}+k_{23}}{k_{12}k_{23}} .$$

## First derivation: integrating the master equation

Let $P_1(t)$ and $P_2(t)$ be the probabilities that the defect is in state 1 or 2 and has not yet reached 3. Each changes by what flows in minus what flows out:

$$\dot P_1=-k_{12}P_1+k_{21}P_2,\qquad \dot P_2=k_{12}P_1-(k_{21}+k_{23})P_2,$$

with $P_1(0)=1$ and $P_2(0)=0$. The probability of no arrival up to time $t$ is the survival $S=P_1+P_2$. Adding the two equations gives $\dot S=-k_{23}P_2$.

The arrival time has probability density $-\dot S$, so integration by parts gives

$$\tau=\int_0^\infty t\,(-\dot S)\,dt=\big[-tS\big]_0^\infty+\int_0^\infty S\,dt=\int_0^\infty S\,dt .$$

The boundary term vanishes if $S$ decays exponentially. Trying $P_i\propto e^{-\lambda t}$ in the master equation gives

$$(k_{12}-\lambda)(k_{21}+k_{23}-\lambda)-k_{12}k_{21}=\lambda^2-\Sigma\lambda+k_{12}k_{23}=0,$$

where $\Sigma=k_{12}+k_{21}+k_{23}$. The discriminant is

$$\Sigma^2-4k_{12}k_{23}=(k_{12}-k_{23})^2+k_{21}^2+2k_{21}(k_{12}+k_{23})>0 .$$

The two roots are therefore real and distinct. Their sum and product are both positive, so both are positive decay rates and the boundary term is zero.

The probabilities themselves are not needed. Define $T_i=\int_0^\infty P_i\,dt$, the mean total time spent in state $i$ before arrival. Integrating each rate equation over all time turns the left side into the final value minus the initial value:

$$-1=-k_{12}T_1+k_{21}T_2,\qquad 0=k_{12}T_1-(k_{21}+k_{23})T_2 .$$

The sum of these equations is $-1=-k_{23}T_2$. Hence

$$T_2=\frac1{k_{23}},\qquad T_1=\frac{k_{21}+k_{23}}{k_{12}}\,T_2=\frac{k_{21}+k_{23}}{k_{12}k_{23}},$$

and $\tau=T_1+T_2$ is the stated result. It can also be written as

$$\tau=\frac1{k_{23}}\left[1+\frac{k_{21}+k_{23}}{k_{12}}\right].$$

The split explains the saturation. The total time in state 2 is $1/k_{23}$ whatever the other two rates are. A faster first step can remove only the time spent in state 1. When

$$k_{12}\gg k_{21}+k_{23},$$

that time becomes negligible and $\tau\to1/k_{23}$. The relative excess over the plateau is $(k_{21}+k_{23})/k_{12}$.

It is not enough for $k_{12}$ to be much larger than $k_{23}$: it must be much larger than both other rates. With $k_{12}=1000$, $k_{21}=10\,000$ and $k_{23}=1$ per second, the first step is a thousand times faster than the last, yet $\tau=11\,001/1000=11.001$ s, eleven times the plateau value of 1 s. The defect is mostly found back in state 1.

### The other limits

If $k_{21}$ is much larger than both $k_{12}$ and $k_{23}$, then

$$\tau\simeq\frac{k_{21}}{k_{12}k_{23}} .$$

States 1 and 2 exchange many times before the defect escapes. State 2 is occupied for a fraction of about $k_{12}/k_{21}$ of the time, and the escape rate is $k_{23}$ times this fraction. If instead $k_{23}$ is much larger than both other rates, then $\tau\simeq1/k_{12}$: nearly every entry into state 2 leads onward, and the first step is the bottleneck.

### The spread of capture times

The same method gives the second moment. Integration by parts yields $\langle t^2\rangle=2\int_0^\infty tS\,dt$. Let $U_i=\int_0^\infty tP_i\,dt$. Since $\int_0^\infty t\dot P_i\,dt=-T_i$, multiplying the master equation by $t$ and integrating gives

$$-T_1=-k_{12}U_1+k_{21}U_2,\qquad -T_2=k_{12}U_1-(k_{21}+k_{23})U_2 .$$

Their sum is $-\tau=-k_{23}U_2$, so $U_2=\tau/k_{23}$. The second equation then gives

$$U_1=\frac{(k_{21}+k_{23})U_2-T_2}{k_{12}}=T_1\tau-\frac1{k_{12}k_{23}} .$$

Since $U_2=T_2\tau$, the sum is $U_1+U_2=\tau^2-1/(k_{12}k_{23})$. The variance is therefore

$$\sigma^2=2(U_1+U_2)-\tau^2=\tau^2-\frac{2}{k_{12}k_{23}},\qquad \frac{\sigma}{\tau}=\sqrt{1-\frac{2k_{12}k_{23}}{\Sigma^2}} .$$

A single exponential has $\sigma=\tau$. The ratio approaches this value whenever one of the three rates far exceeds the other two, because $k_{12}k_{23}/\Sigma^2$ is then small. A nearly exponential distribution is thus no evidence of saturation.

The survival curve also has a lower bound. Among defects that have not arrived, the arrival rate is

$$-\frac{\dot S}{S}=k_{23}\frac{P_2}{P_1+P_2}\le k_{23},$$

so $S(t)\ge e^{-k_{23}t}$. The area between the two curves is $\tau-1/k_{23}=T_1$, which vanishes in the saturated limit.

## Second derivation: counting returns

Now follow one defect. Its history is a series of cycles, each consisting of a wait in state 1 and a wait in state 2. Let $m_1$ and $m_2$ be the mean waits, and let $p$ be the probability that a stay in state 2 ends with a return to 1.

The $n$th cycle takes place only if the previous $n-1$ stays in state 2 all ended in a return, which has probability $p^{\,n-1}$. If each cycle starts afresh, its mean duration, given that it takes place, is $m_1+m_2$. Adding the contributions of all possible cycles gives

$$\tau=\sum_{n=1}^\infty p^{\,n-1}(m_1+m_2)=\frac{m_1+m_2}{1-p} .$$

For constant rates, the probability of still being in state 1 after a wait $t$ is $e^{-k_{12}t}$, so $m_1=1/k_{12}$. State 2 can be left in two ways, so the corresponding probability there is $e^{-(k_{21}+k_{23})t}$. Therefore

$$m_2=\frac1{k_{21}+k_{23}},\qquad p=\int_0^\infty k_{21}e^{-(k_{21}+k_{23})t}\,dt=\frac{k_{21}}{k_{21}+k_{23}} .$$

It follows that $1/(1-p)=(k_{21}+k_{23})/k_{23}$, and

$$\tau=\frac{k_{21}+k_{23}}{k_{23}}\left[\frac1{k_{12}}+\frac1{k_{21}+k_{23}}\right]=\frac{k_{21}+k_{23}}{k_{12}k_{23}}+\frac1{k_{23}},$$

which is the same result.

For $k_{12}=3$, $k_{21}=5$ and $k_{23}=2$ per second, the return probability is $5/7$, the mean number of cycles is $7/2$, and a cycle lasts $1/3+1/7=10/21$ s on average. The product is $5/3=1.667$ s. A random simulation of 200 000 defects with these rates gave $1.6633\pm0.0035$ s, where the uncertainty is one standard error.

This route shows why returns do not spoil the plateau. Raising $k_{12}$ at fixed $k_{21}$ and $k_{23}$ does not reduce the number of returns. It makes each return cheap, because the defect is sent back to state 2 almost at once.

## What each derivation assumes

The first derivation assumes memoryless jumps at every instant, since otherwise the master equation with constant rates does not hold. In exchange it gives the survival curve, its lower bound and the variance.

The second needs less for the mean. The formula $\tau=(m_1+m_2)/(1-p)$ requires finite mean waits, $p<1$, and cycles that start afresh. The waits need not be exponential, and the length of a stay in state 2 may be correlated with how it ends. If $m_1\to0$ with $m_2$ and $p$ fixed, the time still saturates, at $m_2/(1-p)$.

The mean alone does not fix the distribution. Take $k_{21}\to0$, so that there is one cycle. With exponential waits the variance is $1/k_{12}^2+1/k_{23}^2$. If the wait in state 1 is replaced by a fixed delay $1/k_{12}$, the mean is unchanged but the variance falls to $1/k_{23}^2$.

Both derivations fail if the stress changes during the wait, or if the defect remembers earlier visits, for example because a neighbouring charge has changed in the meantime.

## How the field enters

Consider a p-channel silicon transistor with a 3 nm SiO$_2$ film under negative gate bias. Let $F$ be the magnitude of the oxide field and $x=0.8$ nm the distance of the trap from the channel. Negative bias raises electron energies towards the gate, so the trap level, measured upwards from the channel Fermi level, is

$$E_T=E_{T0}+qFx,\qquad E_{T0}=-0.4\ \text{eV}.$$

A field of 1 MV/cm across 1 nm gives 0.1 V, so $E_T$ rises by 0.08 eV per MV/cm. Keeping $E_{T0}$ constant assumes that the silicon band edge at the interface stays fixed relative to the Fermi level.

Hole capture means that an electron leaves the trap for the channel. The channel is treated as a single level at its Fermi energy, so this step releases the energy $E_T$. Let the lattice energies before and after capture be equal parabolas in a dimensionless coordinate $u$, namely $E_ru^2$ and $E_r(u-1)^2-E_T$, with relaxation energy $E_r=1.5$ eV. They cross where $0=-2E_ru+E_r-E_T$, at $u=(E_r-E_T)/(2E_r)$. The forward barrier is the height of this crossing. The backward barrier is larger by $E_T$, because the second minimum lies at $-E_T$:

$$B_{12}=\frac{(E_r-E_T)^2}{4E_r},\qquad B_{21}=B_{12}+E_T=\frac{(E_r+E_T)^2}{4E_r} .$$

With classical lattice motion and a common prefactor $\nu=10^9$ s$^{-1}$, the rates are $k_{12}=\nu e^{-B_{12}/kT}$ and $k_{21}=\nu e^{-B_{21}/kT}$. Hence $k_{21}/k_{12}=e^{-E_T/kT}$, and

$$\tau=\frac{1+e^{-E_T/kT}}{k_{23}}+\frac1{k_{12}} .$$

The structural step is taken as thermal and independent of field, with a barrier of 0.8 eV and an attempt rate of $10^{13}$ s$^{-1}$. At 398 K, $kT=0.0343$ eV and $k_{23}=741$ s$^{-1}$, so the plateau is $1/k_{23}=1.35$ ms.

At 4 MV/cm, $E_T=-0.4+0.32=-0.08$ eV and $B_{12}=1.58^2/6=0.416$ eV. This gives $k_{12}=5388$ s$^{-1}$ and $k_{21}=55\,520$ s$^{-1}$, so

$$\tau=\frac{5388+55\,520+741}{5388\times741}\ \text{s}=15.4\ \text{ms}.$$

The first step is seven times faster than the last, but $\tau$ is still 11.4 times the plateau because returns are frequent.

| $F$ (MV/cm) | $k_{12}$ (s$^{-1}$) | $k_{21}$ (s$^{-1}$) | $\tau$ (ms) | $\tau k_{23}$ |
|---|---|---|---|---|
| 2 | 408 | 446 100 | 1480 | 1097 |
| 4 | 5388 | 55 520 | 15.4 | 11.4 |
| 5 | 17 840 | 17 840 | 2.76 | 2.04 |
| 6 | 55 520 | 5388 | 1.50 | 1.11 |
| 8 | 446 100 | 408 | 1.353 | 1.003 |

At low field the term $e^{-E_T/kT}/k_{23}$ dominates, so

$$\frac{d\ln\tau}{dF}\simeq-\frac{qx}{kT}=-\frac{0.08}{0.0343}=-2.33\ \text{per MV/cm},$$

or one decade per 0.99 MV/cm. This is the factor of ten seen between 2 and 3 MV/cm. The steep region reflects the rising equilibrium share of state 2, not $k_{12}$ alone.

The time equals twice the plateau when $k_{12}=k_{21}+k_{23}$, at 5.02 MV/cm. This lies close to the field where $E_T=0$, because $k_{23}$ is small beside $k_{12}$ there. At 8 MV/cm the remaining excess is $(408+741)/446\,100=0.26\%$.

The distributions bear out the warning about exponentials. At 4 MV/cm $\sigma/\tau=0.999$, and at 8 MV/cm it is 0.998. Yet the largest gap between $S(t)$ and $e^{-k_{23}t}$ is about 0.72 in the first case and 0.002 in the second. Both laws are nearly exponential, but only the second has the time constant $1/k_{23}$.

The plateau is independent of field in this model, not of temperature. At 300 K the same barrier gives $1/k_{23}=2.75$ s, some two thousand times longer.

## Where a real device departs from the model

The temperature and fields are of the kind used in accelerated bias-temperature stress, and 8 MV/cm is 0.8 of a rough breakdown field of 10 MV/cm. The trap parameters are round, roughly typical values, not a fit. Real oxides contain traps with widely spread energies and barriers, so 1.35 ms describes this one model trap, not a device. The flatness of the plateau rests directly on the assumption that $k_{23}$ does not depend on the field. If one elementary charge moves 0.02 nm along the field on the way to the top of the 2→3 barrier, $k_{23}$ changes by a factor of 1.42 between 2 and 8 MV/cm. Depending on the direction of motion, the plateau then slopes down or up.

Effects that multiply $k_{12}$ and $k_{21}$ by the same factor matter far less if that factor is near one, because they leave $k_{21}/k_{12}$ unchanged and alter only the term $1/k_{12}$. A factor between 0.5 and 2 changes $\tau$ by about 2% at most. A common prefactor a hundred times smaller, by contrast, would triple $\tau$ at 5 MV/cm and move the plateau to higher fields. Taken one at a time and at fixed $E_T$, estimates of field-dependent tunnelling, the spread of hole energies in the band and a quantized lattice mode of 0.05 eV shift $\tau$ by at most 0.9% at the whole-number fields from 2 to 8 MV/cm. These estimates act on $k_{12}$ and $k_{21}$ only. A quantum correction to the 2→3 step moves the plateau itself: for a parabolic barrier with a quantum $\hbar\omega=0.05$ eV, the factor $(w/2)/\sin(w/2)$ with $w=\hbar\omega/kT$ raises $k_{23}$ by 9% and shortens $\tau$ at 8 MV/cm by nearly as much. Barrierless exchange with a single gate level adds at most 0.34% at these fields, but a continuum of gate states can raise this to about 6 to 8%, depending on the position of the gate Fermi level, if all of them tunnel equally easily. This estimate is sensitive to the tunnelling law: a weaker decay in the oxide can raise the shift to tens of per cent near 5 and 6 MV/cm.

A shift of the trap level acts differently on the two sides of the knee. One such shift comes from the channel itself: as its hole density grows, the silicon band edge rises relative to the Fermi level and carries the trap level with it. In the simple flat band used for the estimate above, the rise is 0.07 eV between 2 and 8 MV/cm. If $E_T$ is matched to the model at 5 MV/cm, $\tau$ becomes 3.4 times longer at 2 MV/cm but only 0.1% shorter at 8 MV/cm. Quantum confinement of the holes strengthens the effect greatly. In a rough triangular-well estimate with hole masses of 0.2 to 0.3 electron masses, the rise is 0.26 to 0.37 eV, depending on whether half or all of the interface field is used, and $\tau$ at 2 MV/cm becomes about 80 to 440 times longer. A self-consistent well with the same parabolic masses gives about 0.33 eV and a factor of 240 to 290. At 8 MV/cm $\tau$ changes by only 0.2% in every case. The steep region should therefore be much steeper than the table shows, while the plateau remains.

A neighbouring charge also shifts the level. A second trapped hole 5 nm away would lower $E_T$ by 0.074 eV in unbounded oxide, without the screening by nearby silicon. This multiplies $\tau$ by 8.6 at 2 MV/cm but by only 1.01 at 8 MV/cm. If the channel screens like a metal, the factor at 2 MV/cm falls to 1.11, and if the gate does so too, to 1.02.

Finally, $\tau$ is the time to reach the stable charged state, not the time at which charge first appears. At 8 MV/cm the hole first enters state 2 after a mean time $1/k_{12}=2.2$ µs, while the structural step takes about 1.35 ms. A measurement fast enough to resolve state 2 would see the earlier event, whose mean time does not saturate at $1/k_{23}$. The formula applies to a measurement that counts a trap as filled once it has reached state 3. The numerical output below gives the remaining fields and inputs.

## Computed values

```
Round rates k12, k21, k23 = (3.0, 5.0, 2.0) 1/s
  tau formula 1.6667 s, simulated 1.6633 +- 0.0035 s
  standard deviation: formula 1.5635 s, simulated 1.5591 s
k12=1000, k21=10000, k23=1 1/s: tau = 11.001 s
T = 398 K, kT = 0.03430 eV, oxide 3.0 nm, depth 0.8 nm
E_T0 = -0.4 eV, E_r = 1.5 eV, prefactor 1e+09 1/s
2->3: barrier 0.8 eV, attempt rate 1e+13 1/s
k23 = 740.96 1/s, plateau 1/k23 = 1.3496 ms
F(MV/cm) E_T(eV)  k12(1/s)  k21(1/s)  tau(ms)  tau*k23  sd/tau
    2     -0.24   4.077e+02 4.461e+05 1480.4252 1096.9304  1.0000
    3     -0.16   1.529e+03 1.624e+05  145.3045  107.6643  1.0000
    4     -0.08   5.388e+03 5.552e+04   15.4420   11.4419  0.9989
    5      0.00   1.784e+04 1.784e+04    2.7553    2.0415  0.9900
    6      0.08   5.552e+04 5.388e+03    1.4986    1.1104  0.9891
    7      0.16   1.624e+05 1.529e+03    1.3685    1.0140  0.9956
    8      0.24   4.461e+05 4.077e+02    1.3531    1.0026  0.9983
Largest S(t)-exp(-k23 t): 0.723 at 4 MV/cm, 0.00165 at 8 MV/cm
-d ln(tau)/dF: 2.3213 from 2 to 3 MV/cm, limit qx/kT = 2.3326 per MV/cm
Field step per decade of tau: 0.987 MV/cm
Knee field (tau = 2/k23): 5.018 MV/cm
At 300 K: 1/k23 = 2.750 s, tau at 8 MV/cm = 2.751 s
Inputs: hole barrier 4.5 eV, tunnel mass 0.4 m0, DOS mass 0.8 m0, mode 0.05 eV
Hole band edge minus Fermi level: -0.0269 eV at 2, 0.0430 eV at 8 MV/cm
Common factor on k12 and k21 at 2 and 8 MV/cm; largest tau shift
  tunnelling: 0.861, 1.165; 0.06 %
  hole band: 1.401, 1.886; -0.85 %
  quantized mode: 1.612, 1.612; -0.81 %
Gate exchange, barrierless bound: 8.978e+02 1/s at 8 MV/cm, largest tau shift 0.335 %
Neighbouring hole at 5.0 nm: E_T shift, tau ratio at 2, 8 MV/cm
  bare: -0.0738 eV, 8.596, 1.0095
  with channel image: -0.0035 eV, 1.108, 1.0002
Saddle displaced 0.02 nm: k23 changes by a factor 1.419 from 2 to 8 MV/cm
Oxide voltage at 8 MV/cm: 2.40 V; field is 0.80 of a rough 10 MV/cm breakdown field
```
